# How spin polarization weakens screening and can raise charged-impurity resistivity: test program

```python
# Result under test: at fixed density n, full spin polarization of a single-valley
# 2D electron gas halves the Thomas-Fermi wavevector q_TF and raises k_F by sqrt(2).
# The Born charged-impurity resistivity then changes by a factor between 1/2 (weak
# screening) and 4 (strong screening) for in-plane charges, with no added impurities.
# Symbols: m in-plane mass, kappa background constant, d distance of the charges,
# n_imp their areal density, spins = number of occupied spin species (2 or 1).
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j0, jv, yv

hbar, e, eps0, kB = c.hbar, c.e, c.epsilon_0, c.k
muB = c.physical_constants["Bohr magneton"][0]
nm, meV = 1e-9, 1e-3 * e
m, m_z, kappa, g_factor = 0.2 * c.m_e, 1.1 * c.m_e, 10.0, 2.0
n, n_imp, d, width = 1e15, 1e15, 10 * nm, 4.5 * nm
T, B = 0.3, 25.0
coul = e**2 / (2 * eps0 * kappa)


def fermi_wavevector(spins):
    return np.sqrt(4 * np.pi * n / spins)


def tf_wavevector(spins):
    return coul * spins * m / (2 * np.pi * hbar**2)


k2, k1 = fermi_wavevector(2), fermi_wavevector(1)
q2, q1 = tf_wavevector(2), tf_wavevector(1)
E_F = (hbar * k2)**2 / (2 * m)
B_sat = 2 * E_F / (g_factor * muB)
a_B = 4 * np.pi * eps0 * kappa * hbar**2 / (m * e**2)
r_s = 1 / (a_B * np.sqrt(np.pi * n))
assert np.isclose(q2 / (2 * k2), r_s / np.sqrt(2))

# --- screening from a direct sum over the plane-wave states of a periodic box ---
box = 5000 * nm
idx = np.arange(-128, 129) * 2 * np.pi / box
levels = (hbar**2 * (idx[:, None]**2 + idx[None, :]**2) / (2 * m * kB * T)).ravel()


def box_state(field):
    """Return q_TF, minority fraction, and majority Fermi energy over E_F."""
    half = g_factor * muB * field / (2 * kB * T)

    def counts(mu):
        return expit(mu + half - levels).sum(), expit(mu - half - levels).sum()

    mu = brentq(lambda x: sum(counts(x)) - n * box**2, -200, 200)
    h = 0.01
    slope = (sum(counts(mu + h)) - sum(counts(mu - h))) / (2 * h * kB * T * box**2)
    up, down = counts(mu)
    return coul * slope, down / (up + down), (mu + half) * kB * T / E_F


box_zero, box_half, box_full = [box_state(b) for b in (0.0, B_sat / 2, B)]
assert abs(box_zero[0] / q2 - 1) < 2e-3
assert abs(box_half[0] / q2 - 1) < 2e-3      # partial polarization: no change
assert abs(box_half[1] - 0.25) < 2e-3
assert abs(box_full[0] / q1 - 1) < 2e-3      # full polarization: one half
assert box_full[1] < 1e-6
assert abs(box_full[2] - 2) < 5e-3           # Fermi energy doubles, k_F gains sqrt(2)


# --- static Lindhard response, q in units of k_F, in units of its q=0 value ---
def lindhard_formula(q):
    return 1.0 if q <= 2 else 1 - np.sqrt(1 - 4 / q**2)


def lindhard_integral(q):
    if q < 2:
        val = quad(lambda x: np.sqrt(1 - x * x), -1, 1, weight="cauchy",
                   wvar=-q / 2, limit=300)[0]
    else:
        val = quad(lambda x: np.sqrt(1 - x * x) / (x + q / 2), -1, 1, limit=300)[0]
    return 2 * val / (np.pi * q)


for q_test in (0.3, 1.0, 1.7, 2.5, 4.0):
    assert abs(lindhard_integral(q_test) - lindhard_formula(q_test)) < 1e-4

# --- Born transport rate ---
node, weight = np.polynomial.legendre.leggauss(400)
phi, w_phi = np.pi / 4 * (node + 1), np.pi / 4 * weight    # phi = half the angle


def born_rate(kF, squared_potential):
    q = 2 * kF * np.sin(phi)
    mean = 2 / np.pi * np.sum(w_phi * 2 * np.sin(phi)**2 * squared_potential(q))
    return m / hbar**3 * mean


def impurity_rate(kF, qs, dist):
    return born_rate(kF, lambda q: n_imp * (coul * np.exp(-q * dist) / (q + qs))**2)


def ratio(kF, qs, dist):
    return impurity_rate(np.sqrt(2) * kF, qs / 2, dist) / impurity_rate(kF, qs, dist)


assert abs(ratio(k2, 1e4 * k2, 0) - 4) < 0.01
assert abs(ratio(k2, 1e-5 * k2, 0) - 0.5) < 0.002
far = 200 / k2
assert abs(ratio(k2, 1e5 / far, far) - np.sqrt(2)) < 0.01
assert abs(ratio(k2, 1e-5 / far, far) - 2**-1.5) < 0.005
s_grid = np.geomspace(1e-3, 1e3, 60)
assert np.all(np.diff([ratio(k2, 2 * k2 * s, 0) for s in s_grid]) > 0)
s_cross = brentq(lambda s: ratio(k2, 2 * k2 * s, 0) - 1, 0.01, 100)
r_cross = np.sqrt(2) * s_cross
n_cross = 1 / (np.pi * (a_B * r_cross)**2)

# --- scattering from the radial Schroedinger equation on a logarithmic grid ---
step = 0.003
r = 0.02 * nm * np.exp(step * np.arange(int(np.log(300 / 0.02) / step)))
orders = np.arange(26)
gl_a, gl_b = np.polynomial.legendre.leggauss(200), np.polynomial.legendre.leggauss(700)


def real_space_potential(kF, qs, dist):
    """Screened energy of an electron near a repulsive unit charge."""
    total = np.zeros_like(r)
    for (x, w), lo, hi in ((gl_a, 0, 2 * kF), (gl_b, 2 * kF, 2 * kF + 16 / dist)):
        q = lo + (hi - lo) * (x + 1) / 2
        response = np.array([lindhard_formula(v) for v in q / kF])
        f = q * coul * np.exp(-q * dist) / (q + qs * response) / (2 * np.pi)
        total += j0(np.outer(r, q)) @ (f * w * (hi - lo) / 2)
    return total


def transport_section(kF, V):
    base = r**2 * (2 * m * V / hbar**2 - kF**2)
    y_old, y = np.ones(26), np.exp(orders * step)
    t = step**2 / 12
    saved = {}
    last = len(r) - 1
    for i in range(1, last):
        f0, f1, f2 = (orders**2 + base[j] for j in (i - 1, i, i + 1))
        y_old, y = y, ((2 + 10 * t * f1) * y - (1 - t * f0) * y_old) / (1 - t * f2)
        if i + 1 in (last - 15, last):
            saved[i + 1] = y
    ya, yb = saved[last - 15], saved[last]
    ka, kb = kF * r[last - 15], kF * r[last]
    delta = np.arctan2(yb * jv(orders, ka) - ya * jv(orders, kb),
                       yb * yv(orders, ka) - ya * yv(orders, kb))
    return 4 / kF * np.sum(np.sin(delta[:-1] - delta[1:])**2)


phase_results = {}
for dist in (5 * nm, 10 * nm, 20 * nm):
    section = {}
    for kF, qs, name in ((k2, q2, "u"), (k1, q1, "p")):
        V = real_space_potential(kF, qs, dist)
        born = impurity_rate(kF, qs, dist) / (n_imp * hbar * kF / m)
        if dist == d:
            weak = 0.05
            exact = (transport_section(kF, weak * V)
                     + transport_section(kF, -weak * V)) / (2 * weak**2)
            assert abs(exact / born - 1) < 0.02, (exact, born)
        section[name] = [transport_section(kF, -V) / born,
                         transport_section(kF, V) / born]
    born_ratio = ratio(k2, q2, dist)
    phase_results[dist] = (section["u"], section["p"], born_ratio,
                           born_ratio * section["p"][0] / section["u"][0],
                           born_ratio * section["p"][1] / section["u"][1])

# --- example values ---
rate2, rate1 = impurity_rate(k2, q2, d), impurity_rate(k1, q1, d)
rho2, rho1 = [m * x / (n * e**2) for x in (rate2, rate1)]
only_screen = impurity_rate(k2, q1, d) / rate2
then_kF = rate1 / impurity_rate(k2, q1, d)
assert only_screen > 1 > then_kF and rho1 > rho2


# --- sizes of neglected effects ---
def hubbard_rate(kF, qs, spins):
    def pot(q):
        local = q / np.sqrt(q**2 + kF**2) / spins
        return n_imp * (coul * np.exp(-q * d) / (q + qs * (1 - local)))**2
    return born_rate(kF, pot)


z = (np.arange(60) + 0.5) / 60 * width - width / 2
prob = np.cos(np.pi * z / width)**2
prob /= prob.sum()
separation = np.abs(z[:, None] - z[None, :])


def thick_rate(kF, qs):
    def pot(q):
        form = np.array([prob @ np.exp(-v * separation) @ prob for v in q])
        to_imp = np.exp(-np.outer(q, z)) @ prob
        return n_imp * (coul * to_imp * np.exp(-q * d) / (q + qs * form))**2
    return born_rate(kF, pot)


rough_height, rough_length = 0.28 * nm, 5 * nm
shift = np.pi**2 * hbar**2 / (m_z * width**3) * rough_height


def rough_rate(kF, qs):
    return born_rate(kF, lambda q: np.pi * (shift * rough_length)**2
                     * np.exp(-(q * rough_length)**2 / 4) / (1 + qs / q)**2)


def well_energy(k):
    points = 200
    dz = width / (points + 1)
    zz = -width / 2 + dz * np.arange(1, points + 1)
    hop = hbar**2 / (2 * m_z * dz**2) / e
    diag = 2 * hop + (hbar * k + e * B * zz)**2 / (2 * m) / e
    return eigvalsh_tridiagonal(diag, -hop * np.ones(points - 1),
                                select="i", select_range=(0, 0))[0]


dk = 0.05 / nm
curvature = (well_energy(dk) - 2 * well_energy(0) + well_energy(-dk)) * e / dk**2
mass_ratio = hbar**2 / curvature / m
t_red = kB * T / E_F
kink = quad(lambda x: lindhard_formula(2 / np.sqrt(1 + x * t_red))
            / (4 * np.cosh(x / 2)**2), -40, 40, points=[0], limit=200)[0]

print(f"in-plane mass {m/c.m_e:.2f} m_e, growth mass {m_z/c.m_e:.2f} m_e")
print(f"kappa {kappa:.1f}, g factor {g_factor:.1f}, well width {width/nm:.1f} nm")
print(f"electron density {n*1e-4:.2e} cm^-2, donors {n_imp*1e-4:.2e} cm^-2")
print(f"donor distance {d/nm:.1f} nm, temperature {T:.2f} K, field {B:.1f} T")
print(f"effective Bohr radius {a_B/nm:.3f} nm, r_s {r_s:.2f}")
print(f"unpolarized E_F {E_F/meV:.3f} meV, T_F {E_F/kB:.2f} K")
print(f"bare full-polarization field {B_sat:.2f} T")
print(f"q_TF unpolarized {q2*nm:.4f}, polarized {q1*nm:.4f} nm^-1")
print(f"k_F unpolarized {k2*nm:.4f}, polarized {k1*nm:.4f} nm^-1")
print(f"q_TF/2k_F unpolarized {q2/(2*k2):.3f}, polarized {q1/(2*k1):.3f}")
for label, res in (("0 T", box_zero), ("half field", box_half), ("25 T", box_full)):
    print(f"box sum, {label}: q_TF {res[0]*nm:.4f} nm^-1, minority {res[1]:.2e}")
print(f"box sum, 25 T: majority Fermi energy / E_F {box_full[2]:.4f}")
for label, rate, rho, kF in (("unpolarized", rate2, rho2, k2),
                             ("polarized", rate1, rho1, k1)):
    print(f"{label}: tau {1e12/rate:.3f} ps, rho {rho:.1f} ohm/square")
    print(f"{label}: mobility {e/(m*rate)*1e4:.0f} cm2/Vs, "
          f"k_F*path {hbar*kF**2/(m*rate):.1f}")
print(f"Born resistivity ratio {rho1/rho2:.3f}")
print(f"factor from halved q_TF alone {only_screen:.3f}")
print(f"further factor from raised k_F {then_kF:.3f}")
for dist in (0, 5, 10, 20, 50, 200):
    print(f"Born ratio, charges at {dist} nm: {ratio(k2, q2, dist*nm):.3f}")
print(f"in-plane charges: crossover q_TF/2k_F {s_cross:.4f}, r_s {r_cross:.4f}")
print(f"formal crossover density (zero thickness, one subband) {n_cross*1e-4:.2e} cm^-2")
for dist, (u, p, br, attract, repel) in phase_results.items():
    print(f"phase shifts {dist/nm:.0f} nm: ratio donor {attract:.3f}, "
          f"acceptor {repel:.3f}, Born {br:.3f}")
    print(f"  donor section/Born: unpolarized {u[0]:.3f}, polarized {p[0]:.3f}")
    print(f"  acceptor section/Born: unpolarized {u[1]:.3f}, polarized {p[1]:.3f}")
print(f"ratio with Hubbard local field "
      f"{hubbard_rate(k1, q1, 1)/hubbard_rate(k2, q2, 2):.3f}")
print(f"ratio with finite well thickness {thick_rate(k1, q1)/thick_rate(k2, q2):.3f}")
print(f"orbital mass ratio across the field at 25 T {mass_ratio:.4f}")
print(f"unpolarized response at 2k_F, 0.3 K, relative to 0 K {kink:.4f}")
print(f"assumed roughness: height {rough_height/nm:.2f} nm, "
      f"length {rough_length/nm:.1f} nm")
print(f"roughness rho: unpolarized {m*rough_rate(k2, q2)/(n*e**2):.1f}, "
      f"polarized {m*rough_rate(k1, q1)/(n*e**2):.1f} ohm/square")
print("success")
```

Output:

```
in-plane mass 0.20 m_e, growth mass 1.10 m_e
kappa 10.0, g factor 2.0, well width 4.5 nm
electron density 1.00e+11 cm^-2, donors 1.00e+11 cm^-2
donor distance 10.0 nm, temperature 0.30 K, field 25.0 T
effective Bohr radius 2.646 nm, r_s 6.74
unpolarized E_F 1.197 meV, T_F 13.89 K
bare full-polarization field 20.68 T
q_TF unpolarized 0.7559, polarized 0.3779 nm^-1
k_F unpolarized 0.0793, polarized 0.1121 nm^-1
q_TF/2k_F unpolarized 4.768, polarized 1.686
box sum, 0 T: q_TF 0.7559 nm^-1, minority 5.00e-01
box sum, half field: q_TF 0.7559 nm^-1, minority 2.50e-01
box sum, 25 T: q_TF 0.3780 nm^-1, minority 4.25e-11
box sum, 25 T: majority Fermi energy / E_F 2.0000
unpolarized: tau 2.789 ps, rho 2544.6 ohm/square
unpolarized: mobility 24528 cm2/Vs, k_F*path 10.1
polarized: tau 2.318 ps, rho 3061.2 ohm/square
polarized: mobility 20389 cm2/Vs, k_F*path 16.9
Born resistivity ratio 1.203
factor from halved q_TF alone 3.178
further factor from raised k_F 0.379
Born ratio, charges at 0 nm: 2.488
Born ratio, charges at 5 nm: 1.588
Born ratio, charges at 10 nm: 1.203
Born ratio, charges at 20 nm: 1.108
Born ratio, charges at 50 nm: 1.299
Born ratio, charges at 200 nm: 1.386
in-plane charges: crossover q_TF/2k_F 0.5867, r_s 0.8298
formal crossover density (zero thickness, one subband) 6.60e+12 cm^-2
phase shifts 5 nm: ratio donor 0.712, acceptor 2.772, Born 1.588
  donor section/Born: unpolarized 1.667, polarized 0.747
  acceptor section/Born: unpolarized 0.291, polarized 0.508
phase shifts 10 nm: ratio donor 0.790, acceptor 1.738, Born 1.203
  donor section/Born: unpolarized 1.082, polarized 0.711
  acceptor section/Born: unpolarized 0.791, polarized 1.142
phase shifts 20 nm: ratio donor 1.099, acceptor 1.153, Born 1.108
  donor section/Born: unpolarized 0.869, polarized 0.862
  acceptor section/Born: unpolarized 1.156, polarized 1.203
ratio with Hubbard local field 2.353
ratio with finite well thickness 1.199
orbital mass ratio across the field at 25 T 1.0144
unpolarized response at 2k_F, 0.3 K, relative to 0 K 0.9212
assumed roughness: height 0.28 nm, length 5.0 nm
roughness rho: unpolarized 201.1, polarized 856.1 ohm/square
success
```
